# Why do the doublets of a $p^3$ atom split if the first-order spin–orbit shift is zero?

I am working out the levels of a free phosphorus atom in the configuration $3p^3$. The Coulomb repulsion gives me the terms $^4S$, $^2D$ and $^2P$, but every diagonal spin–orbit element that I calculate is zero. Where does the fine structure come from, how large is it for given Coulomb and spin–orbit parameters, and how do the levels connect to $jj$ coupling?

---

## Answer

The splittings come from spin–orbit elements between different terms with the same $J=3/2$. The five problems below derive these elements, find the levels at weak and strong coupling, and apply them to a model of $3p^3$.

**Premises.** Three electrons occupy one $np$ shell with a fixed, normalised radial function $R(r)$. Other configurations are excluded, there is no external field, and closed shells contribute a common constant that is dropped. Within the configuration the Hamiltonian is

$$H=\sum_{i<j}\frac{e^2}{4\pi\varepsilon_0 r_{ij}}+\zeta W,\qquad W=\sum_i \mathbf l_i\cdot\mathbf s_i ,$$

with $\zeta>0$ and angular momenta in units of $\hbar$. The Slater integrals are

$$F^{(k)}=\frac{e^2}{4\pi\varepsilon_0}\iint \frac{r_<^k}{r_>^{k+1}}R(r_1)^2R(r_2)^2\,r_1^2r_2^2\,dr_1\,dr_2 ,$$

where $r_<$ and $r_>$ are the smaller and larger of the two radii. Write $F_0=F^{(0)}$ and $F_2=F^{(2)}/25>0$.

A normalised Slater determinant is written like $|1^+0^+\bar1^+|$. Each entry gives $m_l$, with $\bar1=-1$, and the superscript is the sign of $m_s$. Phases follow Condon and Shortley, so the one-electron ladder operators have non-negative matrix elements.

### Problem 1. Find the terms of $p^3$ and their Coulomb energies.

**Solution.** There are $\binom63=20$ determinants. Those with $M=M_L+M_S\ge 3/2$ are:

| Determinant | $M_L$ | $M_S$ |
|---|---|---|
| $\Phi_0=\lvert 1^+1^-0^+\rvert$ | $2$ | $1/2$ |
| $\Phi_1=\lvert 1^+0^+\bar1^+\rvert$ | $0$ | $3/2$ |
| $\Phi_2=\lvert 1^+1^-0^-\rvert$ | $2$ | $-1/2$ |
| $\Phi_3=\lvert 1^+1^-\bar1^+\rvert$ | $1$ | $1/2$ |
| $\Phi_4=\lvert 1^+0^+0^-\rvert$ | $1$ | $1/2$ |

Both $L_+$ and $S_+$ annihilate $\Phi_0$ and $\Phi_1$, so these head a $^2D$ term (10 states) and a $^4S$ term (4 states). One combination of $\Phi_3$ and $\Phi_4$ belongs to $^2D$, and the other heads a $^2P$ term (6 states). This accounts for all 20 states. The levels are $^4S_{3/2}$, $^2D_{3/2}$, $^2D_{5/2}$, $^2P_{1/2}$ and $^2P_{3/2}$.

The multipole expansion of $1/r_{12}$ brings in the angular integrals

$$a_{mm'}=\sqrt{\frac{4\pi}{5}}\int Y_{1m}^*\,Y_{2,m-m'}\,Y_{1m'}\,d\Omega ,$$

with $a_{11}=a_{\bar1\bar1}=-1/5$, $a_{00}=2/5$, $a_{10}=a_{\bar10}=\sqrt3/5$ and $a_{1\bar1}=-\sqrt6/5$.

By the Slater–Condon rules, each electron pair contributes the direct integral $F_0+25a_{mm}a_{m'm'}F_2$. For a pair with parallel spins the exchange integral $25a_{mm'}^2F_2$ is subtracted. Taking $3F_0$ as the zero of energy, the diagonal elements are

$$\begin{aligned}
\Phi_1:&\quad(-2+1-2)F_2-(3+6+3)F_2=-15F_2,\\
\Phi_0:&\quad(1-2-2)F_2-3F_2=-6F_2,\\
\Phi_3:&\quad(1+1+1)F_2-6F_2=-3F_2,\\
\Phi_4:&\quad(-2-2+4)F_2-3F_2=-3F_2.
\end{aligned}$$

The Coulomb operator commutes with $\mathbf L$ and $\mathbf S$, and each term occurs once, so it is diagonal in the terms. Its trace over $\Phi_3$ and $\Phi_4$ gives $E(^2D)+E(^2P)=-6F_2$. Hence

$$E(^4S)=-15F_2,\qquad E(^2D)=-6F_2,\qquad E(^2P)=0 .$$

### Problem 2. Find the spin–orbit matrix between the five levels.

**Solution.** $H$ commutes with $\mathbf J=\mathbf L+\mathbf S$, so it connects states of equal $J$ and $M$, with elements independent of $M$. The subspace $M=3/2$, spanned by $\Phi_1,\dots,\Phi_4$, contains one state from every level except $^2P_{1/2}$.

Lowering $\Phi_0$ gives $S_-\Phi_0=\Phi_2$ and $L_-\Phi_0=\sqrt2(\Phi_3-\Phi_4)$, where the minus sign comes from reordering $|1^+0^-0^+|$. The $^2D$ state with $M_L=1$, $M_S=1/2$ is therefore $\chi=(\Phi_3-\Phi_4)/\sqrt2$, and $J_-\Phi_0=\Phi_2+2\chi$ has $J=5/2$. Orthogonality fixes the remaining states:

$$|^2D_{5/2}\rangle=\frac{\Phi_2+2\chi}{\sqrt5},\qquad |^2D_{3/2}\rangle=\frac{2\Phi_2-\chi}{\sqrt5},$$

$$|^2P_{3/2}\rangle=\frac{\Phi_3+\Phi_4}{\sqrt2},\qquad |^4S_{3/2}\rangle=\Phi_1 .$$

The operator $\mathbf l\cdot\mathbf s=l_zs_z+\tfrac12(l_+s_-+l_-s_+)$ has diagonal elements $m_lm_s$. It also connects $1^-\leftrightarrow0^+$ and $0^-\leftrightarrow\bar1^+$, each with amplitude $1/\sqrt2$. Acting on each electron in turn gives

$$W\Phi_1=W\Phi_2=\frac{\Phi_3+\Phi_4}{\sqrt2},$$

$$W\Phi_3=\frac{\Phi_1+\Phi_2}{\sqrt2}-\frac{\Phi_3}{2},\qquad W\Phi_4=\frac{\Phi_1+\Phi_2}{\sqrt2}+\frac{\Phi_4}{2}.$$

It follows that $W\chi=-\tfrac12|^2P_{3/2}\rangle$, and so

$$\begin{aligned}
W|^4S_{3/2}\rangle&=|^2P_{3/2}\rangle,\\
W|^2D_{3/2}\rangle&=\tfrac{\sqrt5}{2}\,|^2P_{3/2}\rangle,\\
W|^2P_{3/2}\rangle&=|^4S_{3/2}\rangle+\tfrac{\sqrt5}{2}\,|^2D_{3/2}\rangle,\\
W|^2D_{5/2}\rangle&=0 .
\end{aligned}$$

All four diagonal elements vanish. By the Wigner–Eckart theorem, $W$ is proportional to $\mathbf L\cdot\mathbf S$ within one term. In $^2P_{3/2}$ we have $\mathbf L\cdot\mathbf S=1/2$ but $\langle W\rangle=0$, so the constant of proportionality is zero. The diagonal element of $^2P_{1/2}$ thus vanishes too.

The values $J=1/2$ and $J=5/2$ each occur once, so these two levels have nothing to mix with. They stay at $0$ and $-6F_2$, and at any $\zeta$

$$\boxed{E(^2P_{1/2})-E(^2D_{5/2})=6F_2 .}$$

In the basis $(^4S_{3/2},\,^2D_{3/2},\,^2P_{3/2})$ the remaining block is

$$H_{3/2}=\begin{pmatrix}-15F_2&0&\zeta\\0&-6F_2&\frac{\sqrt5}{2}\zeta\\ \zeta&\frac{\sqrt5}{2}\zeta&0\end{pmatrix}.$$

### Problem 3. Find the doublet splittings for $\zeta\ll F_2$, with their first corrections.

**Solution.** Put $x=\zeta/F_2$ and $\epsilon=E/F_2$, and label each $J=3/2$ level by the term from which it starts at $x=0$. Expanding $\det(\epsilon-H_{3/2}/F_2)$ gives the secular equation

$$f(\epsilon)=\epsilon(\epsilon+6)(\epsilon+15)-\tfrac94x^2(\epsilon+11)=0. \tag{1}$$

For $x>0$ it can be rearranged to

$$\epsilon=x^2\left[\frac1{\epsilon+15}+\frac{5}{4(\epsilon+6)}\right]. \tag{2}$$

For the root near $0$, the bracket expands as $\frac{11}{40}-\frac{47}{1200}\epsilon+\dots$. The leading solution is $\epsilon=11x^2/40$, and inserting it in the bracket gives the next order.

For the root near $-6$, set $\epsilon=-6-\delta$. Equation (2) becomes

$$\delta=\frac{5x^2/4}{6+\delta+x^2/(9-\delta)} .$$

The leading solution is $\delta=5x^2/24$, which turns the denominator into $6+23x^2/72+\dots$.

For the root near $-15$, the first term in the bracket of (2) must balance the left side, which gives $\epsilon=-15-x^2/15+O(x^4)$.

The partners $^2D_{5/2}$ and $^2P_{1/2}$ do not move, so the splittings are

$$\boxed{\Delta_D=E(^2D_{5/2})-E(^2D_{3/2})=\frac{5\zeta^2}{24F_2}\left[1-\frac{23}{432}x^2+O(x^4)\right],}$$

$$\boxed{\Delta_P=E(^2P_{3/2})-E(^2P_{1/2})=\frac{11\zeta^2}{40F_2}\left[1-\frac{47}{1200}x^2+O(x^4)\right].}$$

The prefactors are the second-order perturbation shifts, each a squared matrix element divided by a term separation. The $^2P_{3/2}$ level pushes $^2D_{3/2}$ down by $\frac54\zeta^2/(6F_2)$ and $^4S_{3/2}$ down by $\zeta^2/(15F_2)$, and it rises by the sum of the two. At this order $\Delta_P/\Delta_D=33/25$, independent of both parameters.

### Problem 4. Find the order of the levels at any coupling, and the $jj$ limit.

**Solution.** The cubic (1) takes the values

$$f(-15)=9x^2,\quad f(-11)=220,\quad f(-6)=-\tfrac{45}{4}x^2,\quad f(0)=-\tfrac{99}{4}x^2 ,$$

and $f\to\pm\infty$ as $\epsilon\to\pm\infty$. For every $x>0$ the sign changes place one root below $-15$, one between $-11$ and $-6$, and one above $0$. The levels therefore do not cross, and their order is

$$E(^4S_{3/2})<E(^2D_{3/2})<E(^2D_{5/2})<E(^2P_{1/2})<E(^2P_{3/2}).$$

To reach strong coupling, divide (1) by $\epsilon+11$:

$$(\epsilon+5)^2-45+\frac{220}{\epsilon+11}=\frac94x^2 .$$

As $x\to\infty$ the left side must diverge, so either $\epsilon\to-11$ or $\epsilon+5\approx\pm3x/2$. Up to terms that vanish in this limit, the three $J=3/2$ energies are

$$-\tfrac32\zeta-5F_2,\qquad -11F_2,\qquad +\tfrac32\zeta-5F_2 .$$

Thus $\Delta_D$ saturates at $5F_2$, while $\Delta_P$ grows like $3\zeta/2$. For $F_2\to0$ at fixed $\zeta$, the five levels collapse onto $0$ and $\pm3\zeta/2$.

These energies identify the $jj$ configurations. One $p$ electron has $\mathbf l\cdot\mathbf s=\frac12[j(j+1)-\frac{11}{4}]$, so its spin–orbit energy is $-\zeta$ for $j=1/2$ and $\zeta/2$ for $j=3/2$. Adding three such energies, with at most two electrons in $p_{1/2}$, gives:

| $jj$ configuration | Energy at $F_2=0$ | Levels that lead to it |
|---|---|---|
| $p_{1/2}^2\,p_{3/2}$ | $-3\zeta/2$ | $^4S_{3/2}$ |
| $p_{1/2}\,p_{3/2}^2$ | $0$ | $^2D_{3/2}$, $^2D_{5/2}$, $^2P_{1/2}$ |
| $p_{3/2}^3$ | $+3\zeta/2$ | $^2P_{3/2}$ |

### Problem 5. Apply the results to a model of phosphorus $3p^3$.

Express energies as wavenumbers $E/hc$, and take the assumed parameters $F_2=$ 1200 cm⁻¹ and $\zeta=$ 300 cm⁻¹. The resulting numbers belong to this model and are not measured values for phosphorus. Find the levels, the doublet splittings and the $^2P$ content of the two lower $J=3/2$ states.

**Solution.** The coupling ratio is $x=$ 0.25. Measured from the ground level in each column, the energies are:

| Level | Second order (cm⁻¹) | With the roots of (1) (cm⁻¹) |
|---|---|---|
| $^4S_{3/2}$ | 0 | 0 |
| $^2D_{3/2}$ | 10789.375 | 10789.428 |
| $^2D_{5/2}$ | 10805.000 | 10805.002 |
| $^2P_{1/2}$ | 18005.000 | 18005.002 |
| $^2P_{3/2}$ | 18025.625 | 18025.576 |

In both columns the interval from $^2D_{5/2}$ to $^2P_{1/2}$ is $6F_2=$ 7200 cm⁻¹.

The second-order formulas give $\Delta_D=$ 15.625 cm⁻¹ and $\Delta_P=$ 20.625 cm⁻¹. The cubic gives 15.573 cm⁻¹ and 20.575 cm⁻¹, which are smaller by 0.33 % and 0.244 %. The correction terms of Problem 3 predict reductions of 0.33 % and 0.245 %.

For the mixing, let $(u_S,u_D,u_P)$ be a normalised eigenvector of $H_{3/2}$. The first two rows of the eigenvalue equation give

$$u_S=\frac{x\,u_P}{\epsilon+15},\qquad u_D=\frac{\sqrt5\,x\,u_P}{2(\epsilon+6)},$$

so the $^2P$ weight is

$$u_P^2=\left[1+\frac{x^2}{(\epsilon+15)^2}+\frac{5x^2}{4(\epsilon+6)^2}\right]^{-1}.$$

At the two lower roots this is 0.028 % for the ground level and 0.22 % for $^2D_{3/2}$. A single $p$ electron with the same $\zeta$ would have a fine-structure splitting of $3\zeta/2=$ 450 cm⁻¹. Both doublet splittings of the $3p^3$ model, which begin at second order in $\zeta$, are less than a twentieth of that.